**Andreev and normal reflection at a clean NS step: numerical test**

For an electron of energy $E$ below the gap $\Delta$, with Fermi energy $\mu\gg\Delta$ on both sides, the Andreev amplitude is $a\approx e^{-i\arccos(E/\Delta)}$ and the normal amplitude is $b\approx(\Delta/2\mu)e^{-i\arccos(E/\Delta)}$. The program finds the decaying modes by numerical diagonalization of the first-order Bogoliubov-de Gennes system, matches them to the normal waves, and asserts agreement with the closed formulas, current conservation, the leading laws and the second-order phase. It also asserts that the level of a normal layer, found by diagonalizing the equations on a grid, follows the phase rule: $0.5119\,\Delta$ against $0.5149\,\Delta$. Further assertions cover the pair phase, imperfect interfaces, a smooth gap profile, the weak-coupling critical temperature and oblique incidence. For $\Delta=1.5$ meV, $\mu=7$ eV and $E=0.5$ meV the output gives a phase of $-70.53^\circ$ and $|b|=1.07\times10^{-4}$. At this energy, halving the Fermi velocity in the superconductor raises $|b|^2$ from about $10^{-8}$ to $0.33$, so velocity mismatch far outweighs the $\Delta/\mu$ term. The mean free path enters only as a printed ratio to the decay length; scattering by disorder is not computed.

## Numerical verification

```python
"""
Subgap scattering at a clean normal-superconductor (NS) step.
Result under test, for an electron incident from N with 0 <= E < Delta << mu:
  Andreev amplitude a = exp(-i*alpha)*(1 + E/(2 mu) + ...), alpha = arccos(E/Delta)
  normal amplitude  b = Delta/(2 mu)*exp(-i*alpha) + ...
Symbols: E energy from the Fermi level, Delta pair potential (x > 0 only),
mu Fermi energy, u and v electron and hole components of the BdG equations.
Units inside the program: hbar = 2m = 1 (Rydberg energy, Bohr length).
The reference amplitudes come from numerical eigenmodes of the BdG equations
written as a first-order system, not from the analytic superconducting modes.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.sparse import bmat, diags
from scipy.sparse.linalg import eigsh
from scipy.special import expit


def bdg_matrix(E, gap, mu):
    """Matrix M of Psi' = M Psi for Psi = (u, v, u', v')."""
    return np.array([[0, 0, 1, 0], [0, 0, 0, 1],
                     [-(mu + E), gap, 0, 0],
                     [-np.conj(gap), E - mu, 0, 0]], dtype=complex)


def decaying_modes(E, gap, mu):
    rates, vectors = np.linalg.eig(bdg_matrix(E, gap, mu))
    keep = rates.real < 0
    assert keep.sum() == 2
    return rates[keep], vectors[:, keep]


def match(S, E, mu, barrier=0.0):
    """Join N waves to two solutions S at x=0; barrier is a delta strength."""
    ke, kh = np.sqrt(mu + E), np.sqrt(mu - E)
    A = np.zeros((4, 4), dtype=complex)
    A[0, 0], A[0, 2:] = 1, -S[0]
    A[1, 1], A[1, 2:] = 1, -S[1]
    A[2, 0], A[2, 2:] = 1j * ke, S[2] - barrier * S[0]
    A[3, 1], A[3, 2:] = -1j * kh, S[3] - barrier * S[1]
    solution = np.linalg.solve(A, np.array([-1, 0, 1j * ke, 0]))
    return solution[1], solution[0]          # a, b


def numerical(E, gap, mu, mu_s=None, barrier=0.0):
    S = decaying_modes(E, gap, mu if mu_s is None else mu_s)[1]
    return match(S, E, mu, barrier)


def closed_form(E, gap, mu):
    alpha = np.arccos(E / gap)
    ke, kh = np.sqrt(mu + E), np.sqrt(mu - E)
    p = np.sqrt(mu + 1j * np.sqrt(gap**2 - E**2))
    pc = np.conj(p)
    r = np.exp(-2j * alpha) * (p - kh) / (pc + kh)
    D = ke + p + r * (ke - pc)
    a = 2 * ke / D * np.exp(-1j * alpha) * (p + pc) / (pc + kh)
    return a, (ke - p + r * (ke + pc)) / D


# Exact amplitudes, current conservation and leading laws
for ratio in (0.3, 0.03, 0.003):
    for e in (0.0, 0.35, 0.8, 0.97):
        E, alpha = e * ratio, np.arccos(e)
        a, b = numerical(E, ratio, 1.0)
        assert np.allclose((a, b), closed_form(E, ratio, 1.0), atol=1e-9)
        flux = abs(b)**2 + np.sqrt((1 - E) / (1 + E)) * abs(a)**2
        assert abs(flux - 1) < 1e-9
        if ratio < 0.1:                      # remainders are of higher order
            b_lead = ratio / 2 * np.exp(-1j * alpha)
            assert abs(b / b_lead - 1) < 2 * ratio
            assert abs(a * np.exp(1j * alpha) - 1 - E / 2) < ratio**2

# Second-order correction to the Andreev phase
gap_t, E_t = 0.02, 0.012
a, b = numerical(E_t, gap_t, 1.0)
shift = np.angle(a * np.exp(1j * np.arccos(E_t / gap_t)))
shift_law = E_t * np.sqrt(gap_t**2 - E_t**2) / 8
assert abs(shift / shift_law - 1) < 0.05

# Phase of the pair potential
pair_phase = 0.7
a, b = numerical(4e-4, 1e-3 * np.exp(1j * pair_phase), 1.0)
assert abs(a - np.exp(-1j * (np.arccos(0.4) + pair_phase))) < 1e-3

# With every wavevector set equal, normal reflection must vanish
al = np.arccos(0.4)
S_equal = np.array([[1, 1], [np.exp(-1j * al), np.exp(1j * al)],
                    [1j, -1j], [1j * np.exp(-1j * al), -1j * np.exp(1j * al)]])
a, b = match(S_equal, 0.0, 1.0)
assert abs(b) < 1e-12 and abs(a - np.exp(-1j * al)) < 1e-12

# Bound state of a normal layer: diagonalized BdG operator against phase rule
gap_b, width, s_length, h = 0.02, 100.0, 1000.0, 0.1
n = int(round((width + s_length) / h)) - 1
x = -width + h * np.arange(1, n + 1)
H0 = diags([np.full(n - 1, -1 / h**2), np.full(n, 2 / h**2 - 1.0),
            np.full(n - 1, -1 / h**2)], [-1, 0, 1])
P = diags([np.where(x > 0, gap_b, 0.0)], [0])
level = eigsh(bmat([[H0, P], [P, -H0]], format="csc"), k=1,
              sigma=0.4 * gap_b, return_eigenvectors=False)[0] / gap_b


def round_trip(e):
    E = e * gap_b
    return (np.sqrt(1 + E) - np.sqrt(1 - E)) * width - np.arccos(e)


level_rule = brentq(round_trip, 0.0, 0.999)
# normal reflection of order gap/mu and the grid limit the agreement
assert abs(level - level_rule) < 0.01

# Imperfect normal-state transmission: velocity mismatch and delta barrier


def imperfect(e, k1, k2, barrier):
    T = 4 * k1 * k2 / ((k1 + k2)**2 + barrier**2)
    z = np.exp(-1j * np.arccos(e))
    return T * z / (1 - (1 - T) * z**2)


for e in (0.0, 0.4, 0.8):
    for mu_s, barrier in ((0.25, 0.0), (1.0, 0.8), (0.25, 0.6)):
        a, b = numerical(e * 1e-4, 1e-4, 1.0, mu_s, barrier)
        assert abs(a - imperfect(e, 1.0, np.sqrt(mu_s), barrier)) < 2e-3

# Gap depressed to half at the interface, healing over hbar*vF/Delta


def profile(s):
    return 1 - 0.5 * np.exp(-s)


def smooth_phase(e, s_max=10.0):
    run = solve_ivp(lambda s, t: 2 * (profile(s) * np.cos(t) - e), (s_max, 0),
                    [-np.arccos(e / profile(s_max))], rtol=1e-9, atol=1e-11)
    return run.y[0, -1]


def smooth_full(e, gap, s_max=10.0):
    """Same profile in the full second-order BdG equations, mu = 1."""
    scale = 2 / gap
    start = decaying_modes(e * gap, gap * profile(s_max), 1.0)[1]

    def rhs(pos, y):
        M = bdg_matrix(e * gap, gap * profile(pos / scale), 1.0)
        return (M @ y.reshape(4, 2)).ravel()
    run = solve_ivp(rhs, (s_max * scale, 0), start.ravel(), method="DOP853",
                    rtol=1e-9, atol=1e-11)
    return match(run.y[:, -1].reshape(4, 2), e * gap, 1.0)


for e in (0.0, 1 / 3):
    a, b = smooth_full(e, 0.05)
    assert abs(np.angle(a) - smooth_phase(e)) < 2e-3

# Weak-coupling gap at finite temperature, energies in units of the T=0 gap


def gap_residual(g, kT):
    thermal = quad(lambda t: 2 * expit(-g * np.cosh(t) / kT), 0, 15,
                   limit=200)[0]
    return np.log(1 / g) - thermal


kTc = brentq(lambda kT: gap_residual(1e-3, kT), 0.4, 0.7)
assert abs(1 / kTc - np.pi * np.exp(-np.euler_gamma)) < 1e-3

# Worked example: niobium-like gap, copper-like Fermi energy on both sides
# (the lengths in S are those of this model, far longer than in niobium)
Ry = const.physical_constants["Rydberg constant times hc in eV"][0]
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
kB = const.physical_constants["Boltzmann constant in eV/K"][0]
gap_meV, EF_eV, E_meV, T_K, path_nm = 1.5, 7.0, 0.5, 4.2, 100.0
gap, mu, E = gap_meV * 1e-3 / Ry, EF_eV / Ry, E_meV * 1e-3 / Ry
e, kF = E / gap, np.sqrt(mu)
omega = np.sqrt(gap**2 - E**2)
a, b = numerical(E, gap, mu)
decay = 2 * kF / omega
rates = decaying_modes(E, gap, mu)[0]
assert np.allclose(-1 / rates.real, decay, rtol=1e-5)
deg = np.degrees

print("INPUTS (rough values)")
print(f"Delta = {gap_meV:.2f} meV, E_F = {EF_eV:.2f} eV, E = {E_meV:.2f} meV")
print(f"temperature = {T_K:.1f} K, mean free path = {path_nm:.0f} nm")
print("CLEAN STEP")
print(f"Delta/E_F = {gap / mu:.4e} (dimensionless)")
print(f"Fermi wavevector = {kF / bohr_nm:.3f} nm^-1")
print(f"arccos(E/Delta) = {np.arccos(e):.5f} rad")
print(f"Andreev phase, numerical = {np.angle(a):.5f} rad"
      f" = {deg(np.angle(a)):.3f} deg")
print(f"second-order phase correction = {E * omega / (8 * mu**2):.3e} rad")
print(f"|a| - 1 = {abs(a) - 1:.4e}; E/(2 E_F) = {E / (2 * mu):.4e}")
print(f"|b| numerical = {abs(b):.5e}; Delta/(2 E_F) = {gap / (2 * mu):.5e}")
print(f"normal reflection probability |b|^2 = {abs(b)**2:.4e}")
print(f"amplitude decay length in S = {decay * bohr_nm:.1f} nm")
print("SUBGAP TABLE: E (meV), Andreev phase (deg), |b|")
for energy in (0.0, 0.5, 1.0, 1.4):
    at, bt = numerical(energy * 1e-3 / Ry, gap, mu)
    print(f"  {energy:.1f}  {deg(np.angle(at)):.3f}  {abs(bt):.5e}")
print("SCALING at E/Delta = 1/3: Delta/E_F, |b|, |b|/(Delta/E_F)")
for ratio in (1e-1, 1e-2, 1e-3):
    bs = numerical(ratio / 3, ratio, 1.0)[1]
    print(f"  {ratio:.0e}  {abs(bs):.5e}  {abs(bs) / ratio:.5f}")
print("BOUND STATE TEST (model: Delta/mu = 0.02, width = hbar vF/Delta)")
print(f"E/Delta diagonalized = {level:.4f}; phase rule = {level_rule:.4f}")

print("EFFECTS LEFT OUT")
am, bm = numerical(E, gap, mu, mu / 4)
k_ratio = 0.5
T_normal = 4 * k_ratio / (1 + k_ratio)**2
print(f"velocity ratio {k_ratio:.1f}: normal-state transmission"
      f" = {T_normal:.4f}")
print(f"  |b| = {abs(bm):.4f}, |b|^2 = {abs(bm)**2:.4f},"
      f" Andreev phase = {deg(np.angle(am)):.2f} deg")
theta = smooth_phase(e)
print(f"gap halved at interface: healing length"
      f" = {2 * kF / gap * bohr_nm:.1f} nm")
print(f"  Andreev phase = {deg(theta):.2f} deg,"
      f" shift = {deg(theta + np.arccos(e)):.2f} deg")
kT_meV = kB * T_K * 1e3
gT = brentq(lambda g: gap_residual(g, kT_meV / gap_meV), 0.5, 1.0)
print(f"thermal energy kT = {kT_meV:.4f} meV")
print(f"weak-coupling gap at {T_K:.1f} K = {gT * gap_meV:.4f} meV,"
      f" phase = {-deg(np.arccos(e / gT)):.2f} deg")
hot = (E_meV + kT_meV) / gap_meV
print(f"phase at E + kT (full gap) = {-deg(np.arccos(hot)):.2f} deg")
print(f"decay length / mean free path = {decay * bohr_nm / path_nm:.2f}")
b_limit = 0.01
cos2 = gap / (2 * mu * b_limit)
b_oblique = abs(numerical(E, gap, mu * cos2)[1])
assert abs(b_oblique / b_limit - 1) < 0.05
print(f"incidence angle for |b| near {b_limit:.2f}"
      f" = {deg(np.arccos(np.sqrt(cos2))):.2f} deg")
print(f"  |b| numerical at that angle = {b_oblique:.5f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
INPUTS (rough values)
Delta = 1.50 meV, E_F = 7.00 eV, E = 0.50 meV
temperature = 4.2 K, mean free path = 100 nm
CLEAN STEP
Delta/E_F = 2.1429e-04 (dimensionless)
Fermi wavevector = 13.555 nm^-1
arccos(E/Delta) = 1.23096 rad
Andreev phase, numerical = -1.23096 rad = -70.529 deg
second-order phase correction = 1.804e-09 rad
|a| - 1 = 3.5709e-05; E/(2 E_F) = 3.5714e-05
|b| numerical = 1.07143e-04; Delta/(2 E_F) = 1.07143e-04
normal reflection probability |b|^2 = 1.1480e-08
amplitude decay length in S = 730.3 nm
SUBGAP TABLE: E (meV), Andreev phase (deg), |b|
  0.0  -90.000  1.07143e-04
  0.5  -70.529  1.07143e-04
  1.0  -48.190  1.07143e-04
  1.4  -21.039  1.07143e-04
SCALING at E/Delta = 1/3: Delta/E_F, |b|, |b|/(Delta/E_F)
  1e-01  4.99032e-02  0.49903
  1e-02  4.99990e-03  0.49999
  1e-03  5.00000e-04  0.50000
BOUND STATE TEST (model: Delta/mu = 0.02, width = hbar vF/Delta)
E/Delta diagonalized = 0.5119; phase rule = 0.5149
EFFECTS LEFT OUT
velocity ratio 0.5: normal-state transmission = 0.8889
  |b| = 0.5774, |b|^2 = 0.3333, Andreev phase = -74.21 deg
gap halved at interface: healing length = 688.6 nm
  Andreev phase = -61.86 deg, shift = 8.67 deg
thermal energy kT = 0.3619 meV
weak-coupling gap at 4.2 K = 1.4694 meV, phase = -70.11 deg
phase at E + kT (full gap) = -54.93 deg
decay length / mean free path = 7.30
incidence angle for |b| near 0.01 = 84.06 deg
  |b| numerical at that angle = 0.01000
ALL CHECKS PASSED
```
